\section*{Why FePt and CoPt have large magnetic anisotropy: a two-site model}

\section*{Question}

In the layered ordered alloys FePt and CoPt it costs much energy to turn the magnetisation away from the tetragonal axis. Iron and cobalt are strongly magnetic but have modest spin--orbit coupling. Platinum has strong spin--orbit coupling but, left to itself, is not magnetic. How do two atoms, each lacking one ingredient, produce a large anisotropy together, and how much of it is owed to platinum?

\section*{Answer}

\subsection*{What must meet on one electron}

Let the unit vector $\mathbf n$ be the axis of the exchange field. Without spin--orbit coupling, a rotation of all spins, with the orbitals left alone, carries the Hamiltonian for one $\mathbf n$ into that for any other, so the energy cannot depend on $\mathbf n$. Without exchange, $\mathbf n$ does not appear at all. An anisotropy therefore needs electrons that feel both. If exchange acts on the 3d atom and the strong spin--orbit coupling on the 5d atom, hybridisation must join them.

A minimal model has all five d orbitals on a 3d site $A$ and on a 5d site $B$. The real orbitals are $i=xy,\,yz,\,z^2,\,xz,\,x^2-y^2$, with $z$ the tetragonal axis. On $A$ they have energies $c_i$ with $c_{xz}=c_{yz}$, and on $B$ one common energy $b$. Each orbital on $A$ hybridises with its like on $B$ with the same strength $t$, a simplification. With $P_A,P_B$ the site projectors and $H_0$ the spin-independent part,
\begin{equation}
H=H_0-\frac{\Delta}{2}P_A\,\mathbf n\cdot\boldsymbol\sigma+V,\qquad
V=\frac12\sum_a\Lambda_a\sigma_a,\qquad
\Lambda_a=(\xi_AP_A+\xi_BP_B)L_a .
\end{equation}
Here $\Delta$ is the exchange splitting and $L_a$ is the orbital angular momentum divided by $\hbar$. Since $\mathbf S=\hbar\boldsymbol\sigma/2$, $V$ is the usual $\xi\,\mathbf L\cdot\mathbf S/\hbar^2$ on each site. Site $B$ has no exchange of its own. The electrons are independent, their number $N$ is fixed, and without $V$ a gap separates filled from empty levels. The quantity sought is
\begin{equation}
K=E(\mathbf n\parallel x)-E(\mathbf n\parallel z),
\end{equation}
so that $K>0$ means an easy $z$ axis.

\subsection*{The energy to second order in spin--orbit coupling}

In real orbitals $L_a$ is Hermitian and purely imaginary, hence antisymmetric. The density matrix without $V$ has real symmetric orbital blocks, and the trace of a symmetric with an antisymmetric matrix vanishes. There is thus no first-order energy. In second order, with $o$ filled and $u$ empty,
\begin{equation}
E_2=-\sum_{o,u}\frac{|V_{uo}|^2}{e_u-e_o};
\label{sum}
\end{equation}
terms between two filled levels cancel in pairs. To write this with Green functions, take $\mu$ in the gap and $z=\mu+i\omega$ (as an energy argument, $z$ is not the axis). For real $a\neq a'$,
\begin{equation}
\frac{1}{(i\omega-a)(i\omega-a')}=\frac{1}{a-a'}\left[\frac1{i\omega-a}-\frac1{i\omega-a'}\right],\qquad
\int\frac{d\omega}{2\pi}\,\frac1{i\omega-a}=-\frac12\,\mathrm{sgn}\,a ,
\end{equation}
where the second integral is taken symmetrically from $-\infty$ to $\infty$. With $a=e_p-\mu$ and $a'=e_q-\mu$, the integral of the product is $-1/|e_p-e_q|$ if one level is filled and the other empty, and zero otherwise; this includes $a=a'$, where the integrand is a total derivative. Each filled--empty pair occurs twice in a trace, so with $G=(z-H)^{-1}$ taken at $V=0$,
\begin{equation}
E_2=\frac12\int\frac{d\omega}{2\pi}\,\mathrm{Tr}\,[VGVG].
\end{equation}

Let $G^\pm$ be the orbital Green functions for spin $\pm$ along $\mathbf n$, with Hamiltonians $H^\pm=H_0\mp\frac{\Delta}{2}P_A$. Then
\begin{equation}
G=G_0+G_1\,\mathbf n\cdot\boldsymbol\sigma,\qquad G_0=\tfrac12(G^++G^-),\qquad G_1=\tfrac12\,\delta G,\qquad \delta G=G^+-G^- .
\end{equation}
Write $\sigma_n=\mathbf n\cdot\boldsymbol\sigma$. From $\sigma_n\sigma_b\sigma_n=2n_b\sigma_n-\sigma_b$, the spin traces are
\begin{align}
\mathrm{tr}\,\sigma_a\sigma_b&=2\delta_{ab}, &
\mathrm{tr}\,\sigma_a\sigma_n\sigma_b\sigma_n&=2(2n_an_b-\delta_{ab}),\\
\mathrm{tr}\,\sigma_a\sigma_b\sigma_n&=2i\sum_c\epsilon_{abc}n_c, &
\mathrm{tr}\,\sigma_a\sigma_n\sigma_b&=-2i\sum_c\epsilon_{abc}n_c .
\end{align}
The terms with one $G_0$ and one $G_1$ therefore contain the factor
\begin{equation}
\mathrm{Tr}[\Lambda_aG_0\Lambda_bG_1]-\mathrm{Tr}[\Lambda_aG_1\Lambda_bG_0]=0 .
\end{equation}
They cancel because transposing the first trace, with $\Lambda^T=-\Lambda$ and $G_{0,1}^T=G_{0,1}$, gives $\mathrm{Tr}[G_1\Lambda_bG_0\Lambda_a]$, which is the second trace by cyclic order. The terms with $\delta_{ab}$ do not depend on $\mathbf n$. What remains is $\frac14\cdot4\,\mathrm{Tr}[\Lambda_nG_1\Lambda_nG_1]$, with $\Lambda_n=\sum_an_a\Lambda_a$. Using $G_1=\delta G/2$ and the prefactor $\frac12$,
\begin{equation}
E_2(\mathbf n)=\text{const}+\frac18\int\frac{d\omega}{2\pi}\,\mathrm{Tr}\,[\Lambda_n\,\delta G\,\Lambda_n\,\delta G].
\label{En}
\end{equation}
Only the difference between the two spin channels enters the anisotropy.

\subsection*{How platinum learns the spin direction}

The difference of two inverses is
\begin{equation}
\delta G=G^+\left[(z-H^-)-(z-H^+)\right]G^-=G^+(H^+-H^-)G^-=-\Delta\,G^+P_AG^- .
\label{dG}
\end{equation}
Its block on the 5d site is
\begin{equation}
\delta G_{BB}=-\Delta\,G^+_{BA}\,G^-_{AB}.
\end{equation}
An electron on platinum distinguishes the two spin directions by going to the 3d atom, where the exchange acts, and returning. If platinum had an intra-atomic exchange splitting $\Delta_B$, a term $-\Delta_BG^+P_BG^-$ would be added to (\ref{dG}).

Without $V$ the orbitals do not mix with each other, so each is a $2\times2$ problem:
\begin{equation}
z-H_i^\pm=\begin{pmatrix}z-c_i\pm\Delta/2&-t\\-t&z-b\end{pmatrix},\qquad
D_i^\pm=(z-c_i\pm\Delta/2)(z-b)-t^2 .
\end{equation}
The first column of the inverse is $v/D_i^\pm$ with $v=(z-b,\;t)^T$, and the first row is its transpose. Equation (\ref{dG}) becomes
\begin{equation}
\delta G_i=-\Delta\,\frac{v\,v^T}{D_i^+D_i^-}.
\end{equation}
In (\ref{En}) the vectors $v$ now enclose the site-diagonal spin--orbit energies, and each of the two enclosures gives
\begin{equation}
v^T\begin{pmatrix}\xi_A&0\\0&\xi_B\end{pmatrix}v=\xi_A(z-b)^2+\xi_Bt^2 .
\end{equation}
The orbital factor is $L^n_{ij}L^n_{ji}=|L^n_{ij}|^2$. Subtracting $\mathbf n\parallel z$ from $\mathbf n\parallel x$,
\begin{equation}
K=\frac{\Delta^2}{8}\int\frac{d\omega}{2\pi}\sum_{ij}\left(|L^x_{ij}|^2-|L^z_{ij}|^2\right)
\frac{\left[\xi_A(z-b)^2+\xi_Bt^2\right]^2}{D_i^+D_i^-D_j^+D_j^-}.
\label{K}
\end{equation}
Taking $(z-b)^2$ out of the bracket shows that the magnetic electrons respond as if their spin--orbit energy were
\begin{equation}
\xi_{\rm eff}(z)=\xi_A+\xi_B\frac{t^2}{(z-b)^2}.
\label{xieff}
\end{equation}
This is the mechanism: hybridisation hands a fraction of the platinum coupling to the states that the 3d exchange has split.

The square in (\ref{K}) has three parts. As $t\to0$ with the gap open, the pure 3d part stays finite, the mixed part starts as $t^2$ and the pure 5d part as $t^4$. For small $\Delta$ and an open gap, $K$ grows as $\Delta^2$. A large $\xi_B$ with $\Delta=0$ gives no anisotropy.

The crystal must also distinguish $z$ from $x$. Equation (\ref{En}) is a quadratic form in $\mathbf n$. A fourfold axis removes its off-diagonal elements and makes $x$ and $y$ equivalent, so that $E_2(\mathbf n)=E_2(z)+K\sin^2\theta$, with $\theta$ the angle from $z$. In a cubic environment all three axes are equivalent and this second-order anisotropy vanishes. In FePt and CoPt the alternating layers lower the symmetry; in the model the $c_i$ do so.

\subsection*{The strength of the two sources}

For an atomic d shell in a central potential energy $U(r)$, the spin--orbit operator is $(2m^2c^2)^{-1}r^{-1}(dU/dr)\,\mathbf L\cdot\mathbf S$. Its radial average gives
\begin{equation}
\xi=\frac{\hbar^2}{2m^2c^2}\left\langle\frac1r\frac{dU}{dr}\right\rangle .
\end{equation}
I take $U$ and the radial functions from self-consistent, non-relativistic, spin-averaged atoms in the exchange-only local density approximation, solved by finite differences on a logarithmic mesh. The configurations are Fe $3d^64s^2$, Co $3d^74s^2$ and Pt $5d^96s^1$. The results are $\xi=0.0615$ eV for Fe, $0.0778$ eV for Co and $0.547$ eV for Pt. Platinum is stronger by factors of about 9 and 7. Relativistic changes of the radial functions are left out.

\subsection*{Numbers for an FePt-like cell}

The other parameters are chosen round: $b=-2$ eV, $t=1$ eV, $\Delta=3$ eV, $N=16$, and $c_i=-1.0$ ($xy$), $-0.6$ ($z^2$), $0$ ($x^2-y^2$), $0.8$ eV ($xz,yz$).

First switch hybridisation off. The $B$ shell is full and inert, and on $A$ the five majority orbitals and the minority $xy$ orbital are filled. Carrying out the frequency integral in (\ref{En}) gives a positive sign to equal-spin terms and a negative sign to spin-flip terms:
\begin{equation}
K=\frac{\xi_A^2}{4}\left[\sum_{o,u}^{\text{equal spin}}-\sum_{o,u}^{\text{spin flip}}\right]
\frac{|L^z_{uo}|^2-|L^x_{uo}|^2}{e_u-e_o}.
\end{equation}
The non-zero elements have $|L^z|^2=4$ for $xy$ with $x^2-y^2$ and $1$ for $xz$ with $yz$. For $L^x$ they are $1$ for $xy$ with $xz$, $1$ for $yz$ with $x^2-y^2$, and $3$ for $yz$ with $z^2$. The minority $xy$ level lies $1.0$ eV below $x^2-y^2$ and $1.8$ eV below $xz$, so the equal-spin sum is $4/1.0-1/1.8=3.44$ eV$^{-1}$. A spin flip from $i$ to $j$ costs $3\ \text{eV}+c_j-c_i$, which gives
\begin{equation}
\left(\frac4{4.0}+\frac2{3.0}\right)-\left(\frac1{4.8}+\frac1{2.2}+\frac1{3.8}+\frac3{1.6}+\frac3{4.4}\right)=-1.82\ \text{eV}^{-1}.
\end{equation}
Hence $K=(0.0615^2/4)(3.44+1.82)$ eV $\approx5.0$ meV. Diagonalising the full Hamiltonian, summing the $N$ lowest levels for each direction and subtracting gives $4.8$ meV; the difference is due to higher orders in $\xi_A$.

Now let $t=1$ eV. An $A$ level at an energy $a$ above $b$, as all minority levels are, moves to the antibonding energy
\begin{equation}
e=\frac{a+b}{2}+\sqrt{\left(\frac{a-b}{2}\right)^2+t^2},
\end{equation}
and this state has the weight
\begin{equation}
w_B=\frac12\left[1-\frac{(a-b)/2}{\sqrt{((a-b)/2)^2+t^2}}\right]
\end{equation}
on platinum. For minority $xy$, $a=0.5$ eV and $e=0.851$ eV, the highest filled level. For minority $z^2$, $a=0.9$ eV and $e=1.211$ eV, the lowest empty one. All majority levels are filled, so without $V$ the spin moment on platinum, in Bohr magnetons, is its weight in the four empty minority states: $0.088+0.066+2\times0.047\approx0.25$. The 3d site keeps $3.75$.

At mid-gap, $\mu=1.031$ eV, the coupling transferred by (\ref{xieff}) is
\begin{equation}
\frac{\xi_Bt^2}{(\mu-b)^2}=\frac{0.547}{3.031^2}\ \text{eV}=0.060\ \text{eV},
\end{equation}
about as large as iron's own. A small hybridisation factor has been offset by a large $\xi_B$. The two add at $\omega=0$; for $|\omega|>\mu-b$ the real part of $(z-b)^2$ is negative, so the mixed part of $K$ need not have the same sign as the 3d part in general.

The table gives the parts of (\ref{K}), integrated by Gauss--Legendre quadrature after setting $\omega=\tan\phi$ eV, and values from diagonalisation at full coupling. The CoPt-like cell differs in $\Delta=2$ eV, $N=17$ and $\xi_A=0.0778$ eV.

\begin{center}
\begin{tabular}{lcc}
$K$ (meV) & FePt-like & CoPt-like\\
\hline
second order, 3d--3d & 4.5 & 1.7\\
second order, 3d--5d & 8.2 & 3.7\\
second order, 5d--5d & 3.5 & 1.6\\
second order, total & 16.2 & 7.0\\
diagonalisation & 14.1 & 5.6\\
diagonalisation, $\xi_B=0$ & 4.3 & 1.6\\
diagonalisation, $\xi_A=0$ & 3.0 & 1.4\\
diagonalisation, $t=0$ & 4.8 & 1.8
\end{tabular}
\end{center}

For the FePt-like cell $K=14.1$ meV, or $2.26\times10^{-21}$ J per cell. Removing the platinum spin--orbit coupling takes away $(14.1-4.3)/14.1\approx69\%$ of it, and about $72\%$ in the CoPt-like cell. Hybridisation without that coupling does not help: $K$ is then slightly below its value at $t=0$.

At these parameters the 3d coupling cannot be neglected either. Removing the small 3d coupling takes away about $78\%$ of $K$ in the FePt-like cell and $75\%$ in the CoPt-like cell, even more than removing that of platinum. Both losses are large because the largest part is the mixed one, which needs both sources. Which loss is larger is not general: it follows from the chosen $b$ and $t$, which make the transferred coupling about equal to $\xi_A$. In the FePt-like cell, removing the platinum coupling takes away about $35\%$ of $K$ at $t=0.5$ eV and about $83\%$ at $t=1.5$ eV, while removing the 3d coupling takes away about $96\%$ and $61\%$. The model therefore does not fix platinum's share in the real alloys. In these cells, where all five orbitals hybridise with the same $t$, the 3d atom supplies the exchange and a spin--orbit amplitude with which the platinum amplitude interferes constructively.

\subsection*{How far the answer reaches}

Relative to diagonalisation, second order is too large by about $14\%$ for the FePt-like cell and $27\%$ for the CoPt-like cell, so (\ref{K}) explains the size at this $\xi_B$ but is not accurate. It fails when a filled and an empty level that $V$ connects come close together, because their term in (\ref{sum}) then diverges. If the degenerate pair $xz,yz$ is partly filled in one spin channel, $L_z$ acts within it and the energy can change in first order in $\xi$.

The sign and size of $K$ depend on which levels are filled and on their spacings, which were chosen here. They also depend on the equal hybridisation. With orbital-dependent $t_i$ the vector becomes $v_i=(z-b,\;t_i)^T$, each $D_i^\pm$ contains $t_i^2$, and the bracket in (\ref{K}) becomes $\xi_A(z-b)^2+\xi_Bt_it_j$. For a pair with $t_it_j<0$ the mixed contribution changes sign, so the constructive interference found above is not general. In the CoPt-like cell, reversing the sign of $t$ for $x^2-y^2$ alone changes $K$ from $5.6$ to about $-7$ meV by diagonalisation. The measured anisotropy of these alloys is roughly 1 meV per formula unit, well below the model values. Band dispersion, platinum's own exchange and self-consistency are absent from the model, and a prediction for the crystals would have to include them. What the model establishes is the route: the 3d exchange splits the states by spin, and hybridisation lets the 5d spin--orbit coupling act on them alongside that of the 3d atom.

Numerical values quoted here were computed with a short program.
